# Why Fast Frequency Fluctuations Narrow a Spectral Line

**An oscillator's frequency wanders over a range $\Delta$. If the wandering is made faster and its range is left unchanged, why does the spectral line become narrower than $\Delta$, and how narrow does it become?**

The puzzle is sharpest in a molecular dynamics simulation. Along the trajectory one can record the instantaneous frequency of a vibration and make a histogram of it. It seems natural to take this histogram for the line. But the histogram does not depend on the order in which the frequencies occur, while the spectrum does.

## What the spectrum measures

Let the frequency be $\omega_0+x(t)$, where $x$ is a real, classical, stationary random function of zero mean. In atomic units, $\hbar=1$, the complex amplitude of the oscillator obeys

$$\dot q=-i[\omega_0+x(t)]\,q,\qquad q(t)=q(0)\,e^{-i\omega_0t}e^{-i\theta(t)},\qquad \theta(t)=\int_0^t x(s)\,ds .$$

The transition dipole is taken as constant. The finite lifetime of the excitation and the action of the oscillator on its surroundings are left out, so $|q|$ does not change. What can be lost is the common phase of many oscillators, or of one oscillator followed from many starting times. The coherence

$$\phi(t)=\langle e^{-i\theta(t)}\rangle$$

measures what remains of it. With $\omega$ counted from $\omega_0$, the line is the Fourier transform

$$I(\omega)=\frac1{2\pi}\int_{-\infty}^{\infty}e^{i\omega t}\phi(t)\,dt=\frac1\pi\,\mathrm{Re}\int_0^\infty e^{i\omega t}\phi(t)\,dt .$$

The second form follows from $\phi(-t)=\phi(t)^*$, a consequence of stationarity. Since $\phi(0)=1$, the line has unit area. A coherence that lasts long gives a narrow line, so the question becomes how quickly the phases $\theta$ spread.

## The mechanism: a random walk of the phase

Suppose that $x$ has typical size $\Delta$ and keeps its value for a memory time $\tau$.

If the memory is long, an oscillator with shift $x$ gathers the phase $xt$. Different oscillators have different $x$, and their phases differ by about one radian at $t\sim1/\Delta$. If $\Delta\tau\gg1$, this happens before the frequencies have changed. Each oscillator contributes at its own frequency, and the line is indeed the histogram.

If $\Delta\tau\ll1$, the phase gathered in one memory time is of order $\Delta\tau$, much less than a radian. The next contribution has an independent sign and may undo the first. After a time $t$ there have been about $t/\tau$ such steps. Their squares add, while the cross terms average to zero, so that

$$\langle\theta^2\rangle\sim\frac t\tau(\Delta\tau)^2=\Delta^2\tau\,t .$$

The spread reaches one radian at $t\sim1/(\Delta^2\tau)$. This is longer than $1/\Delta$ by the factor $1/(\Delta\tau)$, and the line is narrower than $\Delta$ by the same factor. The oscillator still visits the whole range of frequencies, but it leaves each one before the resulting phase is large enough to matter.

## From the memory to the coherence

The estimate leaves numerical factors open. To fix them, take $x$ to be a Gaussian process with

$$C(t)=\langle x(t)x(0)\rangle=\Delta^2e^{-|t|/\tau}.$$

Here $\Delta$ is the standard deviation of the frequency. This is Kubo's stochastic oscillator.

The phase is a linear sum of Gaussian variables and is therefore Gaussian. Call its variance $\sigma^2$. In the average of $e^{-i\theta}$ the exponent can be completed to a square,

$$-i\theta-\frac{\theta^2}{2\sigma^2}=-\frac{(\theta+i\sigma^2)^2}{2\sigma^2}-\frac{\sigma^2}2 .$$

The shifted Gaussian integrates to the same value as the unshifted one, so $\phi=e^{-\sigma^2/2}$. The variance is

$$\sigma^2=\int_0^t\!ds\int_0^t\!ds'\,C(s-s')=2\int_0^t(t-u)\,C(u)\,du .$$

The last step uses the separation $u=|s-s'|$: for each $u$ the earlier time can lie anywhere in an interval of length $t-u$, and the factor 2 counts the two orders of $s$ and $s'$. Hence

$$\phi(t)=e^{-g(t)},\qquad g(t)=\int_0^t(t-u)\,C(u)\,du .$$

For the exponential memory, integration by parts gives

$$\int_0^t(t-u)e^{-u/\tau}du=\Big[-\tau(t-u)e^{-u/\tau}\Big]_0^t-\tau\int_0^te^{-u/\tau}du=\tau t-\tau^2\big(1-e^{-t/\tau}\big).$$

Multiplying by $\Delta^2$ and writing $a=(\Delta\tau)^2$, we obtain for $t\ge0$

$$g(t)=a\left(e^{-t/\tau}-1+\frac t\tau\right).$$

One dimensionless number, $\Delta\tau$, decides the shape of the line.

## Slow fluctuations: the histogram

For $t\ll\tau$ the exponential can be expanded:

$$g(t)=\frac{\Delta^2t^2}2-\frac{\Delta^2t^3}{6\tau}+\dots$$

The second term is smaller than the first by $t/(3\tau)$. At $t=1/\Delta$, where coherence is being lost, this ratio is $1/(3\Delta\tau)$. For $\Delta\tau\gg1$ the first term suffices, and

$$I(\omega)=\frac1{2\pi}\int_{-\infty}^{\infty}e^{i\omega t-\Delta^2t^2/2}dt=\frac1{\sqrt{2\pi}\,\Delta}\,e^{-\omega^2/2\Delta^2}.$$

The integral follows from $i\omega t-\Delta^2t^2/2=-\tfrac12\Delta^2(t-i\omega/\Delta^2)^2-\omega^2/2\Delta^2$. The "width $\Delta$" of this Gaussian is its standard deviation. Its half-width at half-maximum, called half-width below, solves $e^{-\omega^2/2\Delta^2}=\tfrac12$ and equals $\sqrt{2\ln2}\,\Delta$.

In the variable $s=\Delta t$, the cubic term multiplies the Gaussian coherence by $1+s^3/(6\Delta\tau)+\dots$. The half-width therefore departs from its limit at first order in $1/(\Delta\tau)$, so the slow limit is approached slowly.

## Fast fluctuations: the Lorentzian core

For $t\gg\tau$ the exponential in $g$ has died out:

$$g(t)\to\Gamma t-a,\qquad \Gamma=\frac a\tau=\Delta^2\tau .$$

The phase variance $2g$ grows as $2\Delta^2\tau t$, which supplies the factor missing from the random-walk estimate.

This linear growth sets in at long times for any $\Delta\tau$, but it matters for the line when coherence is still present by then. At $t=\tau$ the exponent is $g=a/e$. If $a\gg1$, the coherence has already vanished. If $a\ll1$, it is almost intact, and nearly the whole decay is exponential. Then

$$I(\omega)\approx\frac1\pi\,\mathrm{Re}\int_0^\infty e^{(i\omega-\Gamma)t}dt=\frac1\pi\,\mathrm{Re}\,\frac1{\Gamma-i\omega}=\frac1\pi\,\frac{\Gamma}{\Gamma^2+\omega^2},$$

a Lorentzian of half-width $\Gamma=\Delta^2\tau$.

To see how good this is, keep the full coherence. Since $at/\tau=\Gamma t$,

$$\phi(t)=e^a e^{-\Gamma t}\exp\!\big(-a e^{-t/\tau}\big)=e^a\sum_{n=0}^\infty\frac{(-a)^n}{n!}\,e^{-(\Gamma+n/\tau)t},$$

and integration term by term gives

$$I(\omega)=\frac{e^a}\pi\,\mathrm{Re}\sum_{n=0}^\infty\frac{(-a)^n}{n!}\,\frac1{\Gamma+n/\tau-i\omega}.$$

The term $n=0$ is the narrow Lorentzian. The term $n=1$ is a negative Lorentzian of width about $1/\tau$. Near the centre, $\omega\sim\Gamma\ll1/\tau$, it is a flat background $-a\tau=-a^2/\Gamma$ to leading order, because $\tau=a/\Gamma$. The term $n=2$ is of order $a^3/\Gamma$ and can be dropped. Apart from a constant factor, the core is thus

$$\frac{\Gamma}{\Gamma^2+\omega^2}-\frac{a^2}\Gamma .$$

Let $y=\omega^2/\Gamma^2$. The half-maximum condition is

$$\frac1{1+y}-a^2=\frac12(1-a^2)\quad\Rightarrow\quad\frac1{1+y}=\frac{1+a^2}2\quad\Rightarrow\quad y\approx1-2a^2 .$$

Taking the root, the half-width is $\Gamma(1-a^2)$ to this order. The relative correction is $a^2=(\Delta\tau)^4$, so the fast limit is approached much more rapidly than the slow one.

## Where the missing breadth goes

The inverse transform $\phi(t)=\int I(\omega)e^{-i\omega t}d\omega$ can be differentiated twice at $t=0$. Since $\phi=1-\Delta^2t^2/2+\dots$,

$$\int_{-\infty}^{\infty}\omega^2I(\omega)\,d\omega=-\phi''(0)=\Delta^2$$

for every $\tau$. Narrowing does not reduce the second moment of the line. A true Lorentzian would have an infinite second moment, so the Lorentzian form must fail somewhere in the wings.

It fails near $\omega\sim1/\tau$. For $a\ll1$ and $\omega\gg\Gamma$, the first two terms of the series give, at leading order,

$$\pi I(\omega)\approx\frac\Gamma{\omega^2}-\frac{a/\tau}{1/\tau^2+\omega^2}=\Gamma\left[\frac1{\omega^2}-\frac{\tau^2}{1+\omega^2\tau^2}\right]=\frac{\Gamma}{\omega^2(1+\omega^2\tau^2)} .$$

At $\omega=1/\tau$ the line has dropped to half of the Lorentzian. Such frequencies probe times of order $\tau$, over which $x$ still remembers its value and the phase has not yet become a random walk.

The far wing can be found for any $\Delta\tau$. Two integrations by parts of the cosine integral give

$$\int_0^\infty\cos(\omega t)\,\phi\,dt=-\frac{\phi'(0)}{\omega^2}-\frac1{\omega^2}\int_0^\infty\cos(\omega t)\,\phi''\,dt .$$

Repeating the step on the last integral adds $\phi'''(0)/\omega^4$. The derivatives are taken from the side $t>0$. The short-time expansion of $g$ gives $\phi'(0)=0$ and $\phi'''(0)=\Delta^2/\tau$, hence

$$I(\omega)\to\frac{\Delta^2}{\pi\tau\,\omega^4}.$$

In the fast case little intensity is needed in the wings to hold the second moment. With $v=\omega\tau$, the fraction of the area beyond $|\omega|=1/\tau$ is

$$\frac{2\Gamma\tau}\pi\int_1^\infty\frac{dv}{v^2(1+v^2)}=\frac{2a}\pi\left(1-\frac\pi4\right),$$

where $1/[v^2(1+v^2)]=1/v^2-1/(1+v^2)$ was used. The same region contributes to the second moment

$$\frac{2\Gamma}{\pi\tau}\int_1^\infty\frac{dv}{1+v^2}=\frac{2\Delta^2}\pi\cdot\frac\pi4=\frac{\Delta^2}2 .$$

So a fraction of order $a$ of the intensity carries half of the second moment.

## Is it speed that narrows the line?

For a general Gaussian memory that decays fast enough, the long-time form of $g$ is

$$g(t)\to t\int_0^\infty C(u)\,du-\int_0^\infty u\,C(u)\,du .$$

In the fast regime the half-width is therefore the area under the memory function. For a memory of fixed shape this area is proportional to $\Delta^2\tau$, and speeding up the motion narrows the line. The shape matters as well. Consider

$$C(u)=\Delta^2e^{-u/\tau}\left(1-\frac u\tau\right)=\Delta^2\frac{d}{du}\left(u\,e^{-u/\tau}\right),\qquad u\ge0 .$$

It is a legitimate memory function, since its cosine transform $2\Delta^2\omega^2\tau^{-1}/(\tau^{-2}+\omega^2)^2$ is nowhere negative. Its area is zero. Since $g'(t)=\int_0^tC\,du=\Delta^2te^{-t/\tau}$, another integration gives

$$g(t)=a\left[1-\left(1+\frac t\tau\right)e^{-t/\tau}\right]\to a .$$

The coherence stops falling at $e^{-a}$, and within this model a line of zero width and weight $e^{-a}$ survives. Positive shifts tend to be followed by negative ones, so the phase stays bounded instead of walking away.

Gaussian statistics are not essential to the narrowing either. Let $x$ jump at random between $+\Delta$ and $-\Delta$, with rate $1/(2\tau)$ each way, which gives the same exponential $C(t)$. Let $A_\pm$ be the average amplitude of oscillators now at $\pm\Delta$:

$$\dot A_\pm=\mp i\Delta A_\pm-\frac{A_\pm-A_\mp}{2\tau}.$$

The sum $\phi=A_++A_-$ and the difference $D=A_+-A_-$ obey $\dot\phi=-i\Delta D$ and $\dot D=-i\Delta\phi-D/\tau$. Eliminating $D$ gives

$$\ddot\phi+\frac{\dot\phi}\tau+\Delta^2\phi=0 .$$

A solution $e^{-\lambda t}$ requires $\lambda^2-\lambda/\tau+\Delta^2=0$. For $\Delta\tau\ll1$ the slowly decaying root is $\lambda\approx\Delta^2\tau$, as before. For $\Delta\tau\gg1$ the roots are $\lambda\approx1/(2\tau)\pm i\Delta$, two separate lines. The slow limit again reproduces the histogram of frequencies, which now has two peaks.

## How narrow, in numbers

Take $\Delta=0.010$ eV as a round model value and vary the memory time. With energies in eV, the memory enters through $\hbar/\tau$, and $\Gamma=\Delta^2/(\hbar/\tau)$. For $\hbar/\tau=0.100$ eV, or $\tau=6.58$ fs,

$$\Delta\tau=\frac{0.010}{0.100}=0.1,\qquad \Gamma=\frac{(0.010\ \text{eV})^2}{0.100\ \text{eV}}=0.0010\ \text{eV}.$$

For $\hbar/\tau=0.001$ eV, or $\tau=658$ fs, $\Delta\tau=10$, and the Gaussian limit of the half-width is $\sqrt{2\ln2}\times0.010=0.0118$ eV.

The shape can be followed by dividing the half-width at quarter-maximum by that at half-maximum. For a Gaussian this is $\sqrt{\ln4/\ln2}=\sqrt2=1.414$. For a Lorentzian, quarter-maximum lies at $\omega^2=3\Gamma^2$, and the ratio is $\sqrt3=1.732$. The full line gives:

| $\Delta\tau$ | half-width (eV) | $\Delta^2\tau$ (eV) | shape ratio |
|---:|---:|---:|---:|
| 10 | 0.01136 | 0.1000 | 1.422 |
| 3 | 0.01039 | 0.0300 | 1.446 |
| 1 | 0.00769 | 0.0100 | 1.543 |
| 0.3 | 0.00298 | 0.0030 | 1.720 |
| 0.1 | 0.00100 | 0.0010 | 1.732 |

The passage is gradual. At $\Delta\tau=1$ the half-width lies below both limiting values, and the shape is neither Gaussian nor Lorentzian. At $\Delta\tau=0.3$ the half-width is already within 1% of $\Delta^2\tau$. At $\Delta\tau=10$ it is still 3.5% below the Gaussian limit. This deficit falls to 0.70% at $\Delta\tau=50$ and 0.35% at 100, in line with the first-order correction in $1/(\Delta\tau)$. On the fast side, at $\Delta\tau=0.1$, the relative deficit is $0.99\times10^{-4}$, against the predicted $(\Delta\tau)^4=1.00\times10^{-4}$.

The random walk can be seen in simulated trajectories of $x(t)$. For $\Delta\tau=0.1$ and $t=100\tau$, the law $2\Delta^2\tau t$ gives $2\times0.01\times100=2.00$ rad², and the full $2g$ gives $2(1.00-0.01)=1.98$ rad². The trajectories give 1.97 rad², within their statistical error of about 1%. Their frequency spread is 0.0101 eV: the range of frequencies has not shrunk, though the line has a half-width of 0.0010 eV.

The wings of this line account for the difference. Beyond $|\omega|=1/\tau$ lies 0.14% of the intensity, which carries 50% of the second moment. At $\omega=1/\tau$ the line is 0.507 of the Lorentzian, close to the leading-order value of one half.

The other memories behave as derived. At $\Delta\tau=0.1$, a Gaussian-shaped memory of equal area also gives 0.0010 eV, and the two-valued jumps give 0.00101 eV. With the zero-area memory the coherence is 0.990 at both $30\tau$ and $60\tau$. For slow jumps, $\Delta\tau=10$, the line is 100 times higher at $\omega=\Delta$ than at its centre. The accompanying numerical check tests these limits, including the line from a diffusion equation that makes no use of the Gaussian phase average.

For a simulation, this means that the histogram of instantaneous frequencies supplies $\Delta$, while the line also needs the time order contained in $C(t)$. When the memory is short, the core of the line is set by the integral of $C$. The classical treatment of $x$, the constant dipole and the neglect of lifetime broadening remain assumptions. A finite lifetime, in particular, adds a width that faster frequency fluctuations need not remove.

## Output of the numerical check

The listing is left out here. The program's output:

```
frequency spread Delta = 0.0100 eV
Gaussian-limit half-width = 0.011774 eV
Delta tau = 10: hbar/tau = 0.001000 eV, tau = 658.21 fs
  half-width = 0.011360 eV, Delta^2 tau = 0.100000 eV, shape ratio = 1.4223
Delta tau = 3: hbar/tau = 0.003333 eV, tau = 197.46 fs
  half-width = 0.010385 eV, Delta^2 tau = 0.030000 eV, shape ratio = 1.4456
Delta tau = 1: hbar/tau = 0.010000 eV, tau = 65.82 fs
  half-width = 0.007688 eV, Delta^2 tau = 0.010000 eV, shape ratio = 1.5434
Delta tau = 0.3: hbar/tau = 0.033333 eV, tau = 19.75 fs
  half-width = 0.002979 eV, Delta^2 tau = 0.003000 eV, shape ratio = 1.7202
Delta tau = 0.1: hbar/tau = 0.100000 eV, tau = 6.58 fs
  half-width = 0.001000 eV, Delta^2 tau = 0.001000 eV, shape ratio = 1.7319
shape ratio: Gaussian 1.4142, Lorentzian 1.7321
trajectories, Delta tau = 10: spread = 0.01004 eV, largest coherence error = 0.0043
  slow phase variance at t = 1/Delta: 0.9730 rad^2, Delta^2 t^2 = 1.0000
trajectories, Delta tau = 1: spread = 0.01010 eV, largest coherence error = 0.0060
trajectories, Delta tau = 0.1: spread = 0.01009 eV, largest coherence error = 0.0089
  fast phase variance at t = 100 tau: 1.9690 rad^2, 2 Delta^2 tau t = 2.0000
diffusion generator: largest line error / peak = 3.08e-04
slow half-width deficit: 0.00702 at Delta tau = 50, 0.00351 at 100
fast half-width deficit = 9.8737e-05, (Delta tau)^4 = 1.0000e-04
fast line / Lorentzian at omega = 1/tau: 0.5070
fast line / far-wing law at omega = 30/tau: 0.9990
root second moment, Delta tau = 1: 0.010000 eV
root second moment, Delta tau = 0.1: 0.009997 eV
fast line beyond 1/tau: population = 0.00138, share of second moment = 0.5038
Gaussian-shaped memory, equal area: half-width = 0.001000 eV
zero-area memory: coherence at 30 tau = 0.990050, at 60 tau = 0.990050
two-valued jumps, Delta tau = 0.1: half-width = 0.001010 eV
two-valued jumps, Delta tau = 10: line at Delta / centre = 100.00
no test failed
```
